**Shared infrared and Raman modes without polarity: class 222**

A mode active in both infrared and Raman spectra excludes an inversion centre but does not prove that a crystal is polar or ferroelectric. The program enumerates the 32 crystal classes and asserts that character sums agree with the number of explicitly constructed invariant tensors; 20 classes allow shared modes and 10 of these are polar. It then builds spring models of three fluorite-derived crystals, with mode dipoles from ionic charges and Raman tensors from a differentiated bond polarizability. Their activities are asserted to match symmetry counts for two spring ranges: classes 222 and mm2 both have 24 shared modes, while the centrosymmetric mmm crystal has none. The polarization is zero in 222 and 49.3 µC/cm² in mm2. Further assertions confirm that no shared mode of 222 has a Raman trace, that the powder depolarization ratio rho agrees with an orientation average, and that the lattice susceptibility satisfies the Lyddane–Sachs–Teller relation. The output also shows that accidental line overlap within 1 meV is frequent in these models, so matching line energies alone do not identify a shared mode.

## Program and output

```python
"""
Result under test: a vibration active in both infrared (IR) and Raman spectra
does not prove that a crystal is polar, hence not that it is ferroelectric.
Class 222 has such shared modes but no spontaneous polarization.
A shared mode whose Raman tensor has a nonzero trace does prove polarity.

Symbols: cell = orthorhombic edges (nm); charge = ionic charges (e);
mode dipole = sum of charge*eigenvector/sqrt(mass) (e/sqrt(amu));
Raman tensor = derivative of polarizability along a mode (relative units);
rho = depolarization ratio of a randomly oriented powder.
Springs are unstressed, with stiffness falling as a Gaussian of distance.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.spatial.transform import Rotation

# ---------- the 32 crystal classes, generated from rotation matrices ----------
def turn(order):
    return Rotation.from_euler("z", 2 * np.pi / order).as_matrix()

INV = -np.eye(3)
C2X, MX, MZ = np.diag([1., -1, -1]), np.diag([-1., 1, 1]), np.diag([1., 1, -1])
C2, C3, C4, C6 = turn(2), turn(3), turn(4), turn(6)
CUBE = np.array([[0., 0, 1], [1, 0, 0], [0, 1, 0]])
GENERATORS = {
    "1": [], "-1": [INV], "2": [C2], "m": [MZ], "2/m": [C2, INV],
    "222": [C2, C2X], "mm2": [C2, MX], "mmm": [C2, C2X, INV],
    "4": [C4], "-4": [-C4], "4/m": [C4, INV], "422": [C4, C2X],
    "4mm": [C4, MX], "-42m": [-C4, C2X], "4/mmm": [C4, C2X, INV],
    "3": [C3], "-3": [C3, INV], "32": [C3, C2X], "3m": [C3, MX],
    "-3m": [C3, C2X, INV], "6": [C6], "-6": [-C6], "6/m": [C6, INV],
    "622": [C6, C2X], "6mm": [C6, MX], "-6m2": [-C6, MX],
    "6/mmm": [C6, C2X, INV], "23": [C2, CUBE], "m-3": [C2, CUBE, INV],
    "432": [C4, CUBE], "-43m": [-C4, CUBE], "m-3m": [C4, CUBE, INV]}

def close_group(generators):
    def key(m):
        return tuple(np.rint(m.ravel() * 1000).astype(int))
    found = {key(np.eye(3)): np.eye(3)}
    queue = [np.eye(3)]
    while queue:
        current = queue.pop()
        for g in generators:
            new = g @ current
            if key(new) not in found:
                found[key(new)] = new
                queue.append(new)
    return list(found.values())

swap = np.zeros((9, 9))
for i, j in itertools.product(range(3), repeat=2):
    swap[3 * i + j, 3 * j + i] = 1
symmetric_part = np.kron(np.eye(3), (np.eye(9) + swap) / 2)
shared_classes, polar_classes = [], []
for name, gens in GENERATORS.items():
    group = close_group(gens)
    chi_v = np.array([np.trace(g) for g in group])
    chi_s = np.array([(np.trace(g)**2 + np.trace(g @ g)) / 2 for g in group])
    overlap = np.mean(chi_v * chi_s)
    # Independent road: explicit invariant third-rank tensors
    average = sum(np.kron(np.kron(g, g), g) for g in group) / len(group)
    rank = np.linalg.matrix_rank(average @ symmetric_part, tol=1e-8)
    assert abs(overlap - rank) < 1e-8, name
    polar = np.linalg.matrix_rank(sum(group) / len(group), tol=1e-8)
    assert abs(np.mean(chi_v) - polar) < 1e-8, name
    if any(np.allclose(g, INV) for g in group):
        assert rank == 0 and polar == 0
    if rank:
        shared_classes.append(name)
    if polar:
        polar_classes.append(name)
nonpolar_shared = [n for n in shared_classes if n not in polar_classes]
assert len(GENERATORS) == 32 and set(polar_classes) <= set(shared_classes)
assert "222" in nonpolar_shared and "mm2" in polar_classes

# ---------- model crystals ----------
cell = np.array([0.52, 0.50, 0.51])
volume = np.prod(cell)
species = np.array([0] * 4 + [1] * 8)            # 0 = Hf, 1 = O
mass = np.array([178.49, 15.999])[species]       # amu
charge = np.array([5.0, -2.5])[species]
root_mass = np.repeat(np.sqrt(mass), 3)
stiffness, bond_length, spring_range = 1000.0, 0.22, 0.15
eps_inf, field, resolution, temperature = 4.5, 0.2, 1.0, 300.0
hf_shift = np.array([0.02, 0.01, 0.01])          # fractions of cell edges
o1_shift = np.array([0.03, -0.02, -0.07])
o2_shift = np.array([-0.02, 0.01, 0.01])
images = np.array(list(itertools.product(range(-2, 3), repeat=3)))
energy_factor = const.hbar * np.sqrt(const.e / 1e-18 / const.atomic_mass) / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm
to_uc_cm2 = const.e / 1e-18 * 100                             # from e/nm^2
to_wavenumber = 1e-3 * const.e / (const.h * const.c * 100)    # from meV

def op(signs, shift):
    return np.array(signs), np.array(shift, float)

OPS_222 = [op((1, 1, 1), (0, 0, 0)), op((-1, -1, 1), (.5, 0, .5)),
           op((-1, 1, -1), (0, .5, .5)), op((1, -1, -1), (.5, .5, 0))]
OPS_MM2 = [op((1, 1, 1), (0, 0, 0)), op((-1, -1, 1), (0, 0, .5)),
           op((1, -1, 1), (.5, 0, 0)), op((-1, 1, 1), (.5, 0, .5))]
OPS_MMM = OPS_222 + [(-s, -t) for s, t in OPS_222]
SITES_222 = np.array([[0, 0, 0], [.25, .25, .25], [.75, .75, .75]])
SITES_MM2 = np.array([[0, .25, 0], [.25, .5, .25], [.25, 0, .25]])

def build(ops, sites, shifts):
    ideal = np.array([s * x + t for x in sites for s, t in ops])
    moved = np.array([s * d for d in shifts for s, t in ops])
    # The undistorted atoms must form the fluorite structure
    assert len({tuple(np.rint(4 * x).astype(int) % 4) for x in ideal}) == 12
    hf_grid = np.rint(4 * (ideal[:4] - ideal[0])).astype(int)
    o_grid = np.rint(4 * (ideal[4:] - ideal[0])).astype(int)
    assert np.all(hf_grid % 2 == 0) and np.all(hf_grid.sum(axis=1) % 4 == 0)
    assert np.all(o_grid % 2 == 1)
    return ideal + moved, moved * cell

def character_counts(frac, ops):
    """Optical-mode counts (IR, Raman, shared) from symmetry alone."""
    fixed = []
    for s, t in ops:
        gap = (s * frac + t)[:, None] - frac[None]
        same = np.all(np.abs(gap - np.rint(gap)) < 1e-9, axis=2)
        assert np.all(same.sum(axis=1) == 1)
        assert np.all(species[same.argmax(axis=1)] == species)
        fixed.append(np.trace(same.astype(int)))
    def chi(powers):
        return tuple(int(np.prod(s**np.array(powers))) for s, t in ops)
    vector = [chi(p) for p in np.eye(3, dtype=int)]
    tensor = {chi(p) for p in [(0, 0, 0), (1, 1, 0), (1, 0, 1), (0, 1, 1)]}
    counts = np.zeros(3, int)
    for irrep in {chi(p) for p in itertools.product((0, 1), repeat=3)}:
        total = np.mean([c * n * s.sum() for c, n, (s, t) in zip(irrep, fixed, ops)])
        optical = int(round(total)) - vector.count(irrep)
        ir, raman = irrep in vector, irrep in tensor
        counts += optical * np.array([ir, raman, ir and raman])
    return tuple(int(n) for n in counts)

def periodic_vectors(first, second):
    """Vectors (nm) from each first atom to all images of each second atom."""
    gap = second[None] - first[:, None]
    gap = gap - np.rint(gap)          # nearest image first, then its neighbours
    return (gap[:, :, None] + images) * cell

def dynamical_matrix(frac, reach):
    r = periodic_vectors(frac, frac)
    d2 = np.sum(r**2, axis=-1)
    safe = np.where(d2 > 1e-12, d2, 1.0)
    k = np.where(d2 > 1e-12, stiffness * np.exp((bond_length**2 - d2) / reach**2), 0)
    blocks = np.einsum("ijn,ijna,ijnb->ijab", k / safe, r, r)
    force = -blocks
    for i in range(12):
        force[i, i] += blocks[i].sum(axis=0)
    force = force.transpose(0, 2, 1, 3).reshape(36, 36)
    return (force + force.T) / 2 / np.outer(root_mass, root_mass)

def polarizability(position):
    frac = position / cell
    r = periodic_vectors(frac[:4], frac[4:]).reshape(-1, 3)
    g = np.exp((bond_length**2 - np.sum(r**2, axis=1)) / 0.15**2)
    return (r * g[:, None]).T @ r / bond_length**2 + 0.5 * g.sum() * np.eye(3)

def raman_derivatives(frac):
    result, step = np.zeros((36, 3, 3)), 1e-4
    for n in range(36):
        move = np.zeros(36)
        move[n] = step
        move = move.reshape(12, 3)
        result[n] = (polarizability(frac * cell + move)
                     - polarizability(frac * cell - move)) / (2 * step)
    return result

dipole_map = np.kron(charge[:, None], np.eye(3)) / root_mass[:, None]   # 36 x 3

def modes(matrix, derivatives):
    value, vector = np.linalg.eigh(matrix)
    assert np.max(np.abs(value[:3])) < 1e-8 * value[-1] and value[3] > 1e-5 * value[-1]
    value, vector = value[3:], vector[:, 3:]
    dipole = vector.T @ dipole_map
    raman = np.einsum("nm,nab->mab", vector / root_mass[:, None], derivatives)
    size = np.linalg.norm(raman, axis=(1, 2))
    strength = np.linalg.norm(dipole, axis=1)
    trace = np.abs(np.trace(raman, axis1=1, axis2=2))
    return dict(value=value, vector=vector, dipole=dipole, raman=raman,
                mev=1000 * energy_factor * np.sqrt(value),
                ir=strength > 1e-7 * strength.max(),
                ra=size > 1e-7 * size.max(), iso=trace > 1e-7 * size.max())

def activity_counts(m):
    return int(m["ir"].sum()), int(m["ra"].sum()), int((m["ir"] & m["ra"]).sum())

def depolarization(t):
    a = np.trace(t) / 3
    g2 = 1.5 * np.sum((t - a * np.eye(3))**2)
    return 3 * g2 / (45 * a**2 + 4 * g2)

angles = np.arange(8) * np.pi / 4
nodes, weights = np.polynomial.legendre.leggauss(5)
euler = [(a, np.arccos(x), g) for a in angles for x in nodes for g in angles]
rotations = Rotation.from_euler("ZYZ", euler).as_matrix()
rotation_weight = np.array([w for a in angles for w in weights for g in angles])

def powder_ratio(t):
    turned = rotations @ t @ rotations.transpose(0, 2, 1)
    return (rotation_weight @ turned[:, 0, 1]**2) / (rotation_weight @ turned[:, 0, 0]**2)

shifts = [hf_shift, o1_shift, o2_shift]
crystals = {"222": (OPS_222, SITES_222, shifts), "mm2": (OPS_MM2, SITES_MM2, shifts),
            "mmm": (OPS_MMM, SITES_222, [0 * hf_shift, o1_shift, -o1_shift])}
lattice_moves = np.arange(36).reshape(12, 3) * 7 % 5 - 2
data = {}
for name, (ops, sites, moves) in crystals.items():
    frac, displacement = build(ops[:4], sites, moves)
    derivatives = raman_derivatives(frac)
    matrix = dynamical_matrix(frac, spring_range)
    # Relabelling atoms by whole lattice vectors must change nothing
    relabelled = dynamical_matrix(frac + lattice_moves, spring_range)
    assert np.max(np.abs(relabelled - matrix)) < 1e-10 * np.max(np.abs(matrix))
    m = modes(matrix, derivatives)
    predicted = character_counts(frac, ops)
    assert activity_counts(m) == predicted, (name, activity_counts(m), predicted)
    # Activities must survive a change of the springs
    other = modes(dynamical_matrix(frac, 0.18), derivatives)
    assert activity_counts(other) == predicted, name
    polarization = charge @ displacement / volume * to_uc_cm2
    shortest = np.linalg.norm(periodic_vectors(frac[:4], frac[4:]), axis=-1).min()
    for t in m["raman"][m["ra"]]:
        assert abs(depolarization(t) - powder_ratio(t)) < 1e-9
    data[name] = dict(m=m, matrix=matrix, der=derivatives, counts=predicted,
                      P=polarization, shortest=shortest)

m222, m_mm2, m_mmm = (data[n]["m"] for n in ("222", "mm2", "mmm"))
assert data["222"]["counts"][2] == data["mm2"]["counts"][2] > 0
assert data["mmm"]["counts"][2] == 0
assert np.max(np.abs(data["222"]["P"])) < 1e-9
assert np.max(np.abs(data["mmm"]["P"])) < 1e-9
assert np.max(np.abs(data["mm2"]["P"][:2])) < 1e-9 and abs(data["mm2"]["P"][2]) > 1
assert not np.any(m222["ir"] & m222["iso"])
polar_proof = m_mm2["ir"] & m_mm2["iso"]
assert polar_proof.sum() > 0
rho_222 = np.array([depolarization(t) for t in m222["raman"][m222["ir"]]])
rho_mm2 = np.array([depolarization(t) for t in m_mm2["raman"][polar_proof]])
assert np.allclose(rho_222, 0.75, atol=1e-9) and rho_mm2.min() < 0.75 - 1e-4

# ---------- sizes of neglected effects ----------
def with_long_range_field(direction):
    projected = dipole_map @ direction
    extra = 4 * np.pi * coulomb / (volume * eps_inf) * np.outer(projected, projected)
    return modes(data["222"]["matrix"] + extra, data["222"]["der"])

oblique = with_long_range_field(np.ones(3) / np.sqrt(3))
assert not np.any(oblique["ir"] & oblique["iso"])
assert oblique["iso"].sum() == m222["iso"].sum()
lo = with_long_range_field(np.array([0., 0, 1]))
def along_c(m):
    return np.abs(m["dipole"][:, 2]) > 1e-7 * np.abs(m["dipole"]).max()
to_c, lo_c = along_c(m222), along_c(lo)
assert to_c.sum() == lo_c.sum()
lo_to_shift = np.max(lo["mev"][lo_c] - m222["mev"][to_c])
response = np.sum(m222["dipole"][:, 2]**2 / m222["value"]) / volume
chi_lattice = 4 * np.pi * coulomb * response
lst_ratio = np.prod(lo["value"][lo_c] / m222["value"][to_c])
assert abs(lst_ratio / (1 + chi_lattice / eps_inf) - 1) < 1e-7
induced = response * field * to_uc_cm2
static = np.linalg.lstsq(data["222"]["matrix"], dipole_map[:, 2] * field, rcond=1e-10)[0]
assert abs(dipole_map[:, 2] @ static / volume * to_uc_cm2 / induced - 1) < 1e-7

def close_lines(first, second):
    gap = np.abs(first[:, None] - second[None]).min(axis=1)
    return int((gap < resolution).sum()), gap.min()

false_shared, gap_mmm = close_lines(m_mmm["mev"][m_mmm["ra"]], m_mmm["mev"][m_mmm["ir"]])
false_polar, gap_222 = close_lines(m222["mev"][m222["iso"]], m222["mev"][m222["ir"]])
kt = const.k * temperature / const.e
energy = m222["mev"] / 1000
half_coth = 0.5 / np.tanh(energy / (2 * kt))
levels = np.arange(5000)
for e, h in zip(energy, half_coth):
    boltzmann = np.exp(-levels * e / kt)
    assert abs(np.sum((levels + 0.5) * boltzmann) / boltzmann.sum() / h - 1) < 1e-8
oxygen_weight = np.sum(m222["vector"][12:]**2, axis=0) / 24
thermal = np.sqrt(np.sum(oxygen_weight * energy_factor**2 * half_coth / (mass[-1] * energy)))

# ---------- numbers for the text ----------
print("Crystal classes: total", len(GENERATORS), "; allowing shared modes",
      len(shared_classes), "; polar", len(polar_classes))
print("Nonpolar classes allowing shared modes:", ", ".join(nonpolar_shared))
print("Cell edges a, b, c (nm):", cell, "; volume (nm^3): %.4f" % volume)
print("Ionic charges Hf, O (e):", charge[0], charge[-1])
print("Masses Hf, O (amu):", mass[0], mass[-1])
print("Spring stiffness at %.2f nm (eV/nm^2): %.0f" % (bond_length, stiffness))
print("Spring Gaussian range (nm):", spring_range)
for label, shift in zip(("Hf", "O1", "O2"), shifts):
    print("Shift from fluorite,", label, "(nm):", np.round(shift * cell, 4))
for name in data:
    d = data[name]
    print("Class", name, "optical modes: IR %d, Raman %d, shared %d" % d["counts"])
    print("  polarization a, b, c (uC/cm2):", np.round(d["P"], 2) + 0.0)
    print("  shortest Hf-O distance (nm): %.3f" % d["shortest"])
    print("  optical energy range (meV): %.1f to %.1f" % (d["m"]["mev"][0], d["m"]["mev"][-1]))
for name, m in (("222", m222), ("mm2", m_mm2)):
    n = np.argmax(np.abs(m["dipole"][:, 2]))
    sign = np.sign(m["dipole"][n, 2])
    t = sign * m["raman"][n] / np.linalg.norm(m["raman"][n])
    print("Strongest c-polarized mode,", name, ": %.2f meV = %.1f cm^-1"
          % (m["mev"][n], m["mev"][n] * to_wavenumber))
    print("  mode dipole a, b, c (e/sqrt(amu)):", np.round(sign * m["dipole"][n], 4) + 0.0)
    print("  unit-norm Raman xx, yy, zz:", np.round(np.diag(t), 3) + 0.0)
    print("  unit-norm Raman yz, xz, xy:", np.round([t[1, 2], t[0, 2], t[0, 1]], 3) + 0.0)
    print("  powder depolarization ratio: %.4f" % depolarization(t))
print("Shared modes with nonzero Raman trace: 222 %d, mm2 %d"
      % ((m222["ir"] & m222["iso"]).sum(), polar_proof.sum()))
print("Their rho in mm2, lowest and highest: %.4f %.4f" % (rho_mm2.min(), rho_mm2.max()))
print("Assumed electronic dielectric constant:", eps_inf)
print("222 largest LO-TO shift, wavevector along c (meV): %.2f" % lo_to_shift)
print("222 lattice susceptibility along c: %.2f" % chi_lattice)
print("222 product of squared LO/TO energies: %.4f" % lst_ratio)
print("Applied field (MV/cm): %.1f" % (field * 10))
print("222 induced lattice polarization (uC/cm2): %.3f" % induced)
print("Assumed line resolution (meV):", resolution)
print("mmm Raman lines with an IR line within resolution: %d of %d"
      % (false_shared, m_mmm["ra"].sum()))
print("  smallest Raman-IR gap in mmm (meV): %.3f" % gap_mmm)
print("222 A lines with an IR line within resolution: %d of %d"
      % (false_polar, m222["iso"].sum()))
print("  smallest A-IR gap in 222 (meV): %.3f" % gap_222)
print("222 oxygen rms motion per axis from zone-centre optical modes at %.0f K (nm): %.4f" % (temperature, thermal))
print("every check passed")
```

It prints:

```
Crystal classes: total 32 ; allowing shared modes 20 ; polar 10
Nonpolar classes allowing shared modes: 222, -4, 422, -42m, 32, -6, 622, -6m2, 23, -43m
Cell edges a, b, c (nm): [0.52 0.5  0.51] ; volume (nm^3): 0.1326
Ionic charges Hf, O (e): 5.0 -2.5
Masses Hf, O (amu): 178.49 15.999
Spring stiffness at 0.22 nm (eV/nm^2): 1000
Spring Gaussian range (nm): 0.15
Shift from fluorite, Hf (nm): [0.0104 0.005  0.0051]
Shift from fluorite, O1 (nm): [ 0.0156 -0.01   -0.0357]
Shift from fluorite, O2 (nm): [-0.0104  0.005   0.0051]
Class 222 optical modes: IR 24, Raman 33, shared 24
  polarization a, b, c (uC/cm2): [0. 0. 0.]
  shortest Hf-O distance (nm): 0.195
  optical energy range (meV): 18.4 to 103.0
Class mm2 optical modes: IR 24, Raman 33, shared 24
  polarization a, b, c (uC/cm2): [ 0.   0.  49.3]
  shortest Hf-O distance (nm): 0.195
  optical energy range (meV): 18.7 to 107.0
Class mmm optical modes: IR 15, Raman 12, shared 0
  polarization a, b, c (uC/cm2): [0. 0. 0.]
  shortest Hf-O distance (nm): 0.199
  optical energy range (meV): 17.3 to 104.8
Strongest c-polarized mode, 222 : 64.88 meV = 523.3 cm^-1
  mode dipole a, b, c (e/sqrt(amu)): [0.     0.     1.5481]
  unit-norm Raman xx, yy, zz: [0. 0. 0.]
  unit-norm Raman yz, xz, xy: [ 0.     0.    -0.707]
  powder depolarization ratio: 0.7500
Strongest c-polarized mode, mm2 : 66.49 meV = 536.3 cm^-1
  mode dipole a, b, c (e/sqrt(amu)): [0.     0.     1.5763]
  unit-norm Raman xx, yy, zz: [ 0.514  0.64  -0.571]
  unit-norm Raman yz, xz, xy: [0. 0. 0.]
  powder depolarization ratio: 0.5686
Shared modes with nonzero Raman trace: 222 0, mm2 8
Their rho in mm2, lowest and highest: 0.1396 0.6864
Assumed electronic dielectric constant: 4.5
222 largest LO-TO shift, wavevector along c (meV): 18.11
222 lattice susceptibility along c: 5.79
222 product of squared LO/TO energies: 2.2859
Applied field (MV/cm): 2.0
222 induced lattice polarization (uC/cm2): 1.025
Assumed line resolution (meV): 1.0
mmm Raman lines with an IR line within resolution: 4 of 12
  smallest Raman-IR gap in mmm (meV): 0.233
222 A lines with an IR line within resolution: 8 of 9
  smallest A-IR gap in 222 (meV): 0.013
222 oxygen rms motion per axis from zone-centre optical modes at 300 K (nm): 0.0046
every check passed
```
